# Why energy-dependent relaxation times give non-negative transverse magnetoresistance: verification in Python

```python
# Result under test: for one isotropic band with energy-dependent mobility mu(E),
#   rho_xx(B)/rho_xx(0) - 1 = B^2 (<mu><mu^3> - <mu^2>^2)/<mu>^2 + ... >= 0,
# for B along z and no transverse current.
# mu = |q| tau/m(E), m(E) = hbar k/v, <g> = average with weight k^3 (-df0/dE).
# Tests use hbar = band-edge mass = kT = |q| = 1; x is energy/kT.
# alpha is the nonparabolicity in E(1 + alpha E) = k^2/2; eta is chemical potential/kT.
# The example's temperature, mass and density suit lightly doped n-type GaAs at 77 K.
# Its scattering rates are model values: the phonon-like rate is faster than acoustic
# scattering in GaAs, and K depends strongly on the mix, so K is no forecast for GaAs.
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq
from scipy.special import gamma, exp1

nodes, node_weights = np.polynomial.legendre.leggauss(400)
u_max = np.sqrt(60.0)
u = 0.5 * u_max * (nodes + 1)
x = u**2
dx = 0.5 * u_max * node_weights * 2 * u


def minus_df(energy, eta):
    return 1 / (4 * np.cosh((energy - eta) / 2)**2)


def transport_weight(eta=None, alpha=0.0):
    thermal = np.exp(-x) if eta is None else minus_df(x, eta)
    return dx * (x * (1 + alpha * x))**1.5 * thermal


def average(weight, values):
    return np.sum(weight * values) / np.sum(weight)


def coefficient(weight, mobility):
    m1, m2, m3 = [average(weight, mobility**p) for p in (1, 2, 3)]
    return (m1 * m3 - m2**2) / m1**2


def resistivity(weight, mobility, field):
    denominator = 1 + (mobility * field)**2
    diagonal = average(weight, mobility / denominator)
    hall = field * average(weight, mobility**2 / denominator)
    sigma = np.array([[diagonal, hall, 0], [-hall, diagonal, 0],
                      [0, 0, average(weight, mobility)]])
    return np.linalg.inv(sigma)[0, 0]


def magnetoresistance(weight, mobility, field):
    return resistivity(weight, mobility, field) * average(weight, mobility) - 1


def tau_mixed(energy):
    # phonon-like rate energy^(1/2)/10 plus impurity-like rate energy^(-3/2)
    return energy**1.5 / (1 + 0.1 * energy**2)


def band_energy(k, alpha):
    k2 = np.sum(k**2, axis=0)
    return k2 / 2 if alpha == 0 else (np.sqrt(1 + 2 * alpha * k2) - 1) / (2 * alpha)


def deviation(k, sign, electric, field, alpha, eta):
    energy = band_energy(k, alpha)
    mass = 1 + 2 * alpha * energy
    tau = tau_mixed(energy)
    h = sign * field * tau / mass
    gx = sign * tau * (electric[0] + h * electric[1]) / (1 + h**2)
    gy = sign * tau * (electric[1] - h * electric[0]) / (1 + h**2)
    gz = sign * tau * electric[2]
    return minus_df(energy, eta) * (k[0] * gx + k[1] * gy + k[2] * gz) / mass


def gradient(function, k, step=1e-4):
    return np.array([(function(k + step * e[:, None]) - function(k - step * e[:, None]))
                     / (2 * step) for e in np.eye(3)])


# The distribution must satisfy the linearised Boltzmann equation, and its current,
# summed over k space, must agree with the one-dimensional energy averages.
rng = np.random.default_rng(7)
eta_test, field_test = 1.0, 0.5
axis = (np.arange(80) - 39.5) * 0.3
k_grid = np.array(np.meshgrid(axis, axis, axis, indexing="ij")).reshape(3, -1)
worst_residual = worst_current = 0.0
for sign, alpha in ((1, 0.0), (-1, 0.1)):
    k = rng.normal(size=(3, 200))
    electric = np.array([0.7, -0.4, 0.5])
    velocity = gradient(lambda p: band_energy(p, alpha), k)
    grad_f0 = gradient(lambda p: 1 / (1 + np.exp(band_energy(p, alpha) - eta_test)), k)
    grad_f1 = gradient(lambda p: deviation(p, sign, electric, field_test, alpha, eta_test), k)
    v_cross_b = field_test * np.array([velocity[1], -velocity[0], 0 * velocity[0]])
    collision = (deviation(k, sign, electric, field_test, alpha, eta_test)
                 / tau_mixed(band_energy(k, alpha)))
    residual = (sign * electric @ grad_f0 + sign * np.sum(v_cross_b * grad_f1, axis=0)
                + collision)
    worst_residual = max(worst_residual, np.max(abs(residual)) / np.max(abs(collision)))

    energy = band_energy(k_grid, alpha)
    f1 = deviation(k_grid, sign, np.array([1.0, 0, 0]), field_test, alpha, eta_test)
    particles = np.sum(1 / (1 + np.exp(energy - eta_test)))
    jx, jy = [sign * np.sum(k_grid[i] / (1 + 2 * alpha * energy) * f1) / particles
              for i in (0, 1)]
    weight = transport_weight(eta_test, alpha)
    mobility = tau_mixed(x) / (1 + 2 * alpha * x)
    denominator = 1 + (field_test * mobility)**2
    worst_current = max(worst_current,
                        abs(jx / average(weight, mobility / denominator) - 1),
                        abs(jy / (-sign * field_test
                                  * average(weight, mobility**2 / denominator)) - 1))
assert worst_residual < 1e-5   # central differences limit the accuracy
assert worst_current < 1e-5    # k-grid spacing and cut-off limit the accuracy

# Low-field coefficient from inverted tensors, for several scattering laws and bands.
maxwell = transport_weight()
cases = [(maxwell, tau_mixed(x)), (maxwell, x**-0.5), (maxwell, x**0.5),
         (maxwell, x**1.5), (transport_weight(2.0), tau_mixed(x)),
         (transport_weight(None, 0.1), tau_mixed(x) / (1 + 0.2 * x))]
worst_coefficient = 0.0
for weight, mobility in cases:
    step = 0.002
    coarse = magnetoresistance(weight, mobility, step) / step**2
    fine = magnetoresistance(weight, mobility, step / 2) / (step / 2)**2
    numerical = (4 * fine - coarse) / 3
    worst_coefficient = max(worst_coefficient,
                            abs(numerical / coefficient(weight, mobility) - 1))
assert worst_coefficient < 3e-4  # higher powers of field remain after extrapolation

# Shorted Hall field: resistance follows 1/sigma_xx.
mixed = tau_mixed(x)
small = 1e-3
shorted = (average(maxwell, mixed) / average(maxwell, mixed / (1 + (small * mixed)**2))
           - 1) / small**2
assert abs(shorted / (average(maxwell, mixed**3) / average(maxwell, mixed)) - 1) < 1e-4

# Finite fifth moment: the error of the quadratic law grows as the fourth power.
errors = [magnetoresistance(maxwell, mixed, b) - b**2 * coefficient(maxwell, mixed)
          for b in (0.04, 0.02)]
error_ratio = errors[0] / errors[1]
assert abs(error_ratio - 16) < 1

# Divergent fifth moment for tau = x^(-1/2): remainder carries a logarithm.
b = 0.1
tau_acoustic = x**-0.5
remainder = (average(maxwell, tau_acoustic / (1 + (b * tau_acoustic)**2))
             - average(maxwell, tau_acoustic) + b**2 * average(maxwell, tau_acoustic**3))
assert abs(remainder / (b**4 * np.exp(b**2) * exp1(b**2) / gamma(2.5)) - 1) < 1e-6

# Gamma-function coefficients in units of (mean mobility times field)^2.
power_results = {}
for r in (-0.5, 0.5, 1.5):
    g1, g2, g3 = [gamma(2.5 + p * r) / gamma(2.5) for p in (1, 2, 3)]
    closed = (g1 * g3 - g2**2) / g1**4
    numerical = coefficient(maxwell, x**r) / average(maxwell, x**r)**2
    assert abs(numerical / closed - 1) < 1e-8
    power_results[r] = (numerical, g2 / g1**2)

# Pair identity, variance form and sign at arbitrary field for random mobilities.
smallest_mr = np.inf
for trial in range(200):
    weight = rng.random(12)
    weight /= weight.sum()
    mobility = np.exp(rng.normal(size=12))
    m1, m2, m3 = [average(weight, mobility**p) for p in (1, 2, 3)]
    pairs = 0.5 * np.sum(np.outer(weight * mobility, weight * mobility)
                         * (mobility[:, None] - mobility[None, :])**2)
    assert np.isclose(m1 * m3 - m2**2, pairs, rtol=1e-9)
    current_weight = weight * mobility
    centre = average(current_weight, mobility)
    variance = average(current_weight, (mobility - centre)**2)
    assert np.isclose(coefficient(weight, mobility), variance, rtol=1e-9)
    assert m2 >= m1**2
    for field in (0.1, 1.0, 10.0, 100.0):
        smallest_mr = min(smallest_mr, magnetoresistance(weight, mobility, field))
assert smallest_mr > 0
assert abs(magnetoresistance(maxwell, np.ones_like(x), 3.0)) < 1e-12

# Worked film example; lengths, masses and times enter below in SI units.
temperature, mass_ratio, density_cm3, thickness = 77.0, 0.067, 1e15, 10e-6
e, hbar = const.e, const.hbar
kT = const.k * temperature
mass = mass_ratio * const.m_e
density = density_cm3 * 1e6
tau = tau_mixed(x) * 1e-12
mobility = e * tau / mass
m1, m2, m3 = [average(maxwell, mobility**p) for p in (1, 2, 3)]
t1, t2, t3 = [average(maxwell, (tau * 1e12)**p) for p in (1, 2, 3)]
K = coefficient(maxwell, mobility)
hall_factor = m2 / m1**2
rho = 1 / (density * e * m1)
current_mean = t2 / t1
current_spread = np.sqrt(t3 / t1 - current_mean**2)

# Rough size of effects left out, each recomputed with the other parameters unchanged.
# The surface rate v/thickness is too high for diffuse walls: in a thick film they lower
# the zero-field conductivity only about as much as 3/8 of this rate would.
# The nonparabolic case keeps tau(E) fixed; rates that follow the changed density of
# states would give nearly twice the change. Optical phonons enter as a relaxation rate
# with a step at the phonon energy, a simplification of inelastic polar scattering.
Nc = 2 * (mass * kT / (2 * np.pi * hbar**2))**1.5
eta = brentq(lambda z: Nc * 4 / (3 * np.sqrt(np.pi)) * transport_weight(z).sum()
             - density, -15, 5)
K_degenerate = coefficient(transport_weight(eta), mobility)
gap_eV = 1.5
alpha = (1 - mass_ratio)**2 * kT / (gap_eV * e)
K_nonparabolic = coefficient(transport_weight(None, alpha), mobility / (1 + 2 * alpha * x))
phonon_meV, emission_time = 36.0, 0.2e-12
x_phonon = phonon_meV * 1e-3 * e / kT
phonon_number = 1 / np.expm1(x_phonon)
optical_rate = (phonon_number + (phonon_number + 1) * (x > x_phonon)) / emission_time
mobility_optical = e / mass / (1 / tau + optical_rate)
K_optical = coefficient(maxwell, mobility_optical)
speed = np.sqrt(2 * x * kT / mass)
K_surface = coefficient(maxwell, e / mass / (1 / tau + speed / thickness))
free_path = average(maxwell, speed * tau)


def change(value):
    return 100 * (value / K - 1)


print(f"Boltzmann residual, relative: {worst_residual:.1e}")
print(f"k-space current error, relative: {worst_current:.1e}")
print(f"low-field coefficient error, relative: {worst_coefficient:.1e}")
print(f"error ratio on doubling field: {error_ratio:.2f}")
for r in (-0.5, 1.5):
    print(f"tau ~ E^{r}: MR/(mu B)^2 = {power_results[r][0]:.4f}, "
          f"Hall factor = {power_results[r][1]:.4f}")
print(f"temperature: {temperature:.0f} K; kT: {kT / e * 1e3:.3f} meV")
print(f"mass ratio: {mass_ratio}; density: {density_cm3:.1e} cm^-3")
print(f"film thickness: {thickness * 1e6:.0f} um")
print("phonon-like time at E=kT: 10 ps; impurity-like time: 1 ps")
print(f"<tau>: {t1:.4f} ps")
print(f"<tau^2>: {t2:.4f} ps^2")
print(f"<tau^3>: {t3:.4f} ps^3")
print(f"current-weighted mean tau: {current_mean:.4f} ps")
print(f"current-weighted spread of tau: {current_spread:.4f} ps")
print(f"drift mobility: {m1 * 1e4:.0f} cm^2/Vs")
print(f"Hall mobility: {m2 / m1 * 1e4:.0f} cm^2/Vs")
print(f"Hall factor: {hall_factor:.4f}")
print(f"apparent Hall density at low field: {density_cm3 / hall_factor:.3e} cm^-3")
print(f"resistivity: {rho * 100:.4f} ohm cm")
print(f"sheet resistance: {rho / thickness:.2f} ohm")
print(f"MR coefficient K: {K:.4f} T^-2")
print(f"K/(drift mobility)^2: {K / m1**2:.4f}")
for field in (0.02, 0.05, 0.10, 0.20):
    full = magnetoresistance(maxwell, mobility, field)
    print(f"B={field:.2f} T: mu B={m1 * field:.4f}, second-order MR="
          f"{100 * K * field**2:.4f} %, full MR={100 * full:.4f} %")
print(f"band density of states Nc: {Nc * 1e-6:.3e} cm^-3; n/Nc: {density / Nc:.4f}")
print(f"degeneracy: K={K_degenerate:.4f} T^-2, change={change(K_degenerate):.2f} %")
print(f"rough gap: {gap_eV} eV; nonparabolicity alpha kT: {alpha:.5f}")
print(f"nonparabolic band, tau(E) fixed: K={K_nonparabolic:.4f} T^-2, "
      f"change={change(K_nonparabolic):.2f} %")
print(f"rough optical phonon: {phonon_meV:.0f} meV, "
      f"emission time {emission_time * 1e12:.1f} ps")
print(f"optical phonons: K={K_optical:.4f} T^-2, change={change(K_optical):.2f} %")
print(f"drift mobility with optical phonons: "
      f"{average(maxwell, mobility_optical) * 1e4:.0f} cm^2/Vs")
print(f"mean free path: {free_path * 1e6:.3f} um; "
      f"path/thickness: {free_path / thickness:.4f}")
print(f"surface rate v/thickness (too high for diffuse walls): K={K_surface:.4f} T^-2, change={change(K_surface):.2f} %")
print(f"shorted Hall field: coefficient={m3 / m1:.3f} T^-2, ratio to K={m3 / m1 / K:.2f}")
for field in (0.05, 0.20):
    print(f"Landau spacing/kT at {field:.2f} T: {hbar * e * field / mass / kT:.4f}")
print("all assertions hold")
```

Running it gives:

```
Boltzmann residual, relative: 5.0e-09
k-space current error, relative: 2.6e-09
low-field coefficient error, relative: 8.6e-06
error ratio on doubling field: 15.89
tau ~ E^-0.5: MR/(mu B)^2 = 0.3792, Hall factor = 1.1781
tau ~ E^1.5: MR/(mu B)^2 = 2.1547, Hall factor = 1.9328
temperature: 77 K; kT: 6.635 meV
mass ratio: 0.067; density: 1.0e+15 cm^-3
film thickness: 10 um
phonon-like time at E=kT: 10 ps; impurity-like time: 1 ps
<tau>: 2.0382 ps
<tau^2>: 4.9759 ps^2
<tau^3>: 13.1821 ps^3
current-weighted mean tau: 2.4413 ps
current-weighted spread of tau: 0.7124 ps
drift mobility: 53506 cm^2/Vs
Hall mobility: 64086 cm^2/Vs
Hall factor: 1.1977
apparent Hall density at low field: 8.349e+14 cm^-3
resistivity: 0.1167 ohm cm
sheet resistance: 116.65 ohm
MR coefficient K: 3.4974 T^-2
K/(drift mobility)^2: 0.1222
B=0.02 T: mu B=0.1070, second-order MR=0.1399 %, full MR=0.1385 %
B=0.05 T: mu B=0.2675, second-order MR=0.8744 %, full MR=0.8229 %
B=0.10 T: mu B=0.5351, second-order MR=3.4974 %, full MR=2.8377 %
B=0.20 T: mu B=1.0701, second-order MR=13.9898 %, full MR=7.8565 %
band density of states Nc: 5.659e+16 cm^-3; n/Nc: 0.0177
degeneracy: K=3.4812 T^-2, change=-0.46 %
rough gap: 1.5 eV; nonparabolicity alpha kT: 0.00385
nonparabolic band, tau(E) fixed: K=3.1610 T^-2, change=-9.62 %
rough optical phonon: 36 meV, emission time 0.2 ps
optical phonons: K=3.0871 T^-2, change=-11.73 %
drift mobility with optical phonons: 46949 cm^2/Vs
mean free path: 0.650 um; path/thickness: 0.0650
surface rate v/thickness (too high for diffuse walls): K=2.5307 T^-2, change=-27.64 %
shorted Hall field: coefficient=44.568 T^-2, ratio to K=12.74
Landau spacing/kT at 0.05 T: 0.0130
Landau spacing/kT at 0.20 T: 0.0521
all assertions hold
```
